Stress-free walls between orthorhombic hafnia variants

**The question**

A grain of a ferroelectric HfO₂ film contains two regions of the same orthorhombic crystal. In one, the longest lattice edge points along x; in the other, along y. Each region is relaxed when it stands alone. Joined along a plane, they must agree on the length of every line in that plane and on every angle between such lines. If they disagree, at least one of them must be strained elastically for the joint to be coherent. Which pairs of regions agree, and on which planes?

The orthorhombic edges a, b, c lie along the three axes of a cubic fluorite reference crystal, and the polarization P lies along c. The rough values used for numbers are

a = 0.524 nm, b = 0.501 nm, c = 0.505 nm.

Each region is treated as a homogeneous continuum at zero electric field, free to rotate as a rigid body. Wall energy, atomic registry and wall mobility are outside this description.

**1. Two rectangles**

Start in the plane. A reference square becomes a rectangle with edges L and S, where L > S. Region i has L along axis 1 and S along axis 2; region j has them exchanged. A reference line v = (v₁, v₂) acquires the squared lengths

ℓᵢ² = L²v₁² + S²v₂²
ℓⱼ² = S²v₁² + L²v₂².

Subtracting gives

ℓⱼ² − ℓᵢ² = −(L² − S²)(v₁² − v₂²).

This vanishes for v₁ = v₂ or v₁ = −v₂. The two diagonals of the reference square are the possible joints, whatever the values of L and S. In the limit L = S the difference is zero for every v, and any line will do, as it must for two identical squares.

**2. Three dimensions: the wall condition**

Write the stretch of variant i as

Uᵢ = diag(l₁, l₂, l₃),

where (l₁, l₂, l₃) is a permutation of (a, b, c). U takes a reference cube edge to its actual length; the cubic edge itself is a common factor and cancels below. A stress-free homogeneous region can differ from Uᵢ by a rotation alone, so its deformation is RᵢUᵢ.

Let the wall have reference normal N. The two deformations must agree on each vector v perpendicular to N:

RᵢUᵢv = RⱼUⱼv.

Multiply by the inverse of Rᵢ and define the relative rotation Q = Rᵢ⁻¹Rⱼ:

Uᵢv = QUⱼv.

The matrix QUⱼ − Uᵢ therefore annihilates the whole wall plane. It can act on N alone, so

QUⱼ − Uᵢ = g⊗N, with g = (QUⱼ − Uᵢ)N.

To remove the unknown Q, take squared lengths, which a rotation leaves unchanged:

v·Dv = 0 for all v perpendicular to N, with D = Uⱼ² − Uᵢ².

This is also sufficient. Apply it to u, v and u + v, all in the plane. Since D is symmetric, the difference gives 2u·Dv = 0. Both deformed copies of the plane thus have equal lengths and equal angles, and one proper rotation Q superposes them. Both stretches and Q preserve handedness, so material on the positive side of the wall stays on that side and the regions do not overlap.

**3. When does a quadratic form vanish on a plane?**

Suppose that a nonzero D vanishes on the plane perpendicular to N. Choose unit vectors t₁, t₂ in the plane, with t₁ along the in-plane part of DN. In the basis (t₁, t₂, N), the nonzero entries of D can only be

t₁·DN = N·Dt₁ = f and N·DN = h.

The direction t₂ has eigenvalue 0. The other two eigenvalues solve

λ² − hλ − f² = 0.

Their product is −f² ≤ 0, so one is not positive and the other is not negative. Zero is the middle eigenvalue:

λ₁ ≤ 0 = λ₂ ≤ λ₃.

Conversely, if the eigenvalues are ordered like this, with eigenvectors e₁, e₂, e₃ and components v₁, v₂, v₃ along them, then

v·Dv = λ₃v₃² − |λ₁|v₁²
= (√λ₃ v₃ − √|λ₁| v₁)(√λ₃ v₃ + √|λ₁| v₁).

The form vanishes where either factor does. These are two planes, with normals

N ∝ √λ₃ e₃ ± √|λ₁| e₁.

No third plane exists, because it would have to fit inside the union of these two. If one outer eigenvalue is also zero, the two normals merge.

A vanishing determinant is not enough in general. A numerical search over normals found two planes for eigenvalues (−0.03, 0, 0.07) in a rotated basis, in agreement with the formula. It found none for (0, 0.03, 0.07), whose determinant is zero but whose zero is not in the middle, and none for (−0.03, 0.002, 0.07).

**4. Apply it to the hafnia variants**

Every variant has the same three squared lengths, so

tr D = (a² + b² + c²) − (a² + b² + c²) = 0.

If det D = 0 and D ≠ 0, the eigenvalues must then be −λ, 0, λ. For these variants, det D = 0 is therefore sufficient as well as necessary.

Two different arrangements of three lengths are related either by an exchange on two axes or by a cyclic shift of all three. Let an exchange act on axes p and q, with i having L on p and S on q. The third axis drops out:

D_pp = −(L² − S²), D_qq = L² − S².

This is the rectangle problem again. The normals are

N = (e_p + e_q)/√2 and N = (e_p − e_q)/√2.

They are planes of the {110} family in cubic indices. Temperature may change a, b and c, but these reference normals stay fixed while the two lengths remain different.

For a cyclic shift from (a, b, c) to (b, c, a),

D = diag(b² − a², c² − b², a² − c²)
det D = (b² − a²)(c² − b²)(a² − c²).

The opposite cycle changes the sign of the determinant. With three distinct lengths neither determinant vanishes, so there is no stress-free planar wall. For the present lengths,

D = diag(−0.023575, 0.004024, 0.019551) nm²
det D = −1.855×10⁻⁶ nm⁶.

Each of the 6 arrangements has 3 exchange partners and 2 cyclic partners. Counting each pair once gives 6×3/2 = 9 allowed strain pairs and 6×2/2 = 6 forbidden ones. The numerical search over normals for all 15 pairs found the two predicted planes in each of the 9 and none in the 6.

Two limits test the result. If b = c, the cycle takes (a, b, b) to (b, b, a), which is an exchange on axes 1 and 3; the determinant vanishes and the pair becomes allowed. For small strains, write U = l₀(I + E), with l₀ the cubic edge. Then

D = 2l₀²(Eⱼ − Eᵢ) + terms quadratic in E.

To leading order the condition is that the strain difference has a zero middle eigenvalue, which is the usual small-strain compatibility condition.

**5. What an allowed wall looks like**

Take N = (1, −1)/√2 in the p–q plane. The reference tangent is t = (1, 1)/√2, and its deformed copies are

Uᵢt = (L, S)/√2, Uⱼt = (S, L)/√2.

They make angles arctan(S/L) and arctan(L/S) with axis p. The lattices must rotate relative to each other by the difference ω. The sine and cosine of the larger angle are L/H and S/H, with H² = L² + S²; for the smaller angle they are interchanged. The subtraction formula gives

sin ω = (L/H)(L/H) − (S/H)(S/H) = (L² − S²)/(L² + S²).

For a–c exchange,

sin ω = 0.019551/(0.524² + 0.505²) = 0.0369, so ω = 2.12°.

The wall normal also turns slightly relative to the lattice axes. In the unrotated frame of variant i it is

m ∝ Uᵢ⁻¹N ∝ (S, −L),

which is perpendicular to (L, S). It lies at −arctan(L/S), while N lies at −45°. Because arctan(L/S) + arctan(S/L) = 90°, the difference is

arctan(L/S) − 45° = ω/2,

or 1.06° for a–c exchange. "A {110} wall" names the reference plane; measured from the lattice axes of either variant, the wall is turned from it by ω/2. If the two lattices rotate by equal and opposite angles ω/2, the wall keeps its reference direction in the laboratory.

The deformation carrying variant i into variant j is

G = QUⱼUᵢ⁻¹ = I + s⊗m,

with m now a unit vector. Both variants have volume abc per cell, so det G = 1 + s·m = 1. Thus s·m = 0: the relative deformation is a simple shear along the wall. To find its size, compute tr(GᵀG) in two ways:

tr(GᵀG) = 3 + s²
tr(GᵀG) = tr(Uᵢ⁻¹Uⱼ²Uᵢ⁻¹) = S²/L² + L²/S² + 1.

Hence

s² = L²/S² + S²/L² − 2 = (L/S − S/L)², s = L/S − S/L.

For a–c this is 1.0376 − 0.9637 = 0.0739. The b–c wall is gentler, with tilt 0.46° and shear 1.59%; the a–b wall has 2.57° and 8.98%. In the limit L = S(1 + η) with small η, ω ≈ η and s ≈ 2η, so both vanish as the lengths merge.

**6. Add polarization**

An elastically allowed wall may still carry charge. With m pointing from i to j, the bound surface charge is

σ = (Pᵢ − Pⱼ)·m.

If a and b are exchanged, both polarizations lie along the third axis. The rotation is about that axis and m is perpendicular to it, so σ = 0 on both normals, for parallel and antiparallel polarizations alike.

Now exchange c with another length d. Let i have (d, c) and j have (c, d) on axes p and q. Let sᵢ and sⱼ be ±1, the signs of polarization:

Pᵢ = sᵢP e_q, Pⱼ = sⱼP Qe_p.

For N ∝ (1, −1), with H now √(d² + c²), the same deformed normal seen in the two lattices is

m = (c, −d)/H in i, Q⁻¹m = (d, −c)/H in j.

Therefore

Pᵢ·m = −sᵢPd/H, Pⱼ·m = sⱼPd/H
σ = −(sᵢ + sⱼ)Pd/H.

For N ∝ (1, 1), the second components of both normals change sign, and

σ = (sᵢ − sⱼ)Pd/H.

One of these charges is zero, and the other has magnitude

|σ| = 2Pd/√(d² + c²).

Thus each pair of oriented states related by an exchange of c with another length has one neutral normal and one charged normal. With a rough P = 50 μC/cm², the charged a–c wall has

|σ| = 2×50×0.524/√(0.524² + 0.505²) = 72 μC/cm².

Suppose that this charge is unscreened and both sides have relative permittivity ε_r = 30. The normal field jumps by |σ|/(ε₀ε_r), so on at least one side its magnitude is no less than half the jump:

|E| ≥ |σ|/(2ε₀ε_r) = 13.6 MV/cm.

This is 3.4 times a rough breakdown field of 4 MV/cm. The linear permittivity is being extrapolated, so the figure is an indication of scale. Full compensation by electrons or equivalent charge would need about 4.5×10¹⁴ elementary charges per cm². Elastic compatibility permits this plane; electrostatics makes it costly unless it is screened.

There remain pairs with the same strain and opposite P. For them D = 0, so every plane fits elastically, and planes containing the polar axis are neutral. Six strain variants with two polarities give 12 oriented states and 12×11/2 = 66 pairs: 6 of this last kind, 12 with two neutral normals, 24 with one, and 24 with no stress-free wall.

**7. How badly does a forbidden pair fit?**

Since b and c are close, "forbidden" may mean only a small misfit. For a line v, define

r = |Uⱼv|/|Uᵢv|,

and define the misfit of a plane as the largest |ln r| among its lines. Put w = Uᵢv. If ρ_k is the length ratio on axis k,

r² = (ρ₁²w₁² + ρ₂²w₂² + ρ₃²w₃²)/(w₁² + w₂² + w₃²).

Label the axes so that ρ₁ < ρ₂ < ρ₃. Any plane through the origin shares a line with the 2–3 plane, where r ≥ ρ₂, and a line with the 1–2 plane, where r ≤ ρ₂. Hence, whether ρ₂ is above or below 1,

misfit ≥ |ln ρ₂|.

The bound can be reached. Because ρ₁ < 1 < ρ₃, the 1–3 plane contains a line with r = 1. Combine its unit vector with the unit vector of axis 2, using weights sin θ and cos θ. The cross term vanishes, leaving

r² = ρ₂²cos²θ + sin²θ.

This lies between 1 and ρ₂², so the misfit of the plane is |ln ρ₂|. Other planes may do equally well.

The three logarithms sum to zero, because the cell volumes are equal. Two of them therefore have one sign and the third balances both. The middle one is the smaller of the two with equal sign, so it has the least magnitude of all:

least misfit = min(|ln(a/b)|, |ln(b/c)|, |ln(c/a)|).

For (a, b, c) to (b, c, a), the ratios are 0.956, 1.008 and 1.038, and

least misfit = ln(0.505/0.501) = 0.795%.

To find the normal of the plane just constructed, set r = 1 in the 1–3 plane:

D₁₁v₁² + D₃₃v₃² = 0, |v₁/v₃| = √(|D₃₃|/|D₁₁|).

The normal is perpendicular to this line and to axis 2:

N ∝ (√|D₁₁|, 0, ±√|D₃₃|) = (0.739, 0, ±0.673) after normalization.

A scan of 40,000 random normals gave a least misfit of 0.795% for this pair. In the limit b = c the misfit vanishes, |D₁₁| = |D₃₃|, and the {110} normals return.

The number is sensitive to the lattice lengths. With a and b fixed, changing c from 0.504 to 0.506 nm moves the misfit from 0.60% to 0.99%. The misfit scales with the small gap c − b, so a gap of 0.001 nm instead of 0.004 nm would give only 0.2%. The classification is unchanged as long as the three lengths are distinct.

**8. From free crystals to a film**

In a 10 nm grain, a misfit of 0.795% accumulates to 0.08 nm. Dislocations relieving it, with a Burgers length taken as b, would be spaced 0.501/0.00795 ≈ 63 nm apart, farther than the grain is wide. A coherent but stressed wall is therefore conceivable. Let two equally thick halves share the misfit, each with in-plane strain ε = 0.795%/2 in one direction, zero strain in the other and no stress along the wall normal. For an isotropic solid with Young's modulus Y and Poisson ratio ν, zero transverse strain requires σ₂ = νσ₁, so

ε = (σ₁ − νσ₂)/Y = σ₁(1 − ν²)/Y.

With a rough shear modulus μ = 80 GPa and ν = 0.30, Y = 2μ(1 + ν) = 208 GPa and σ₁ = 0.91 GPa. This is for the plane constructed above. Turning it slightly about axis 2, until the second in-plane strain equals −νε, keeps the same misfit and leaves a uniaxial stress Yε = 0.83 GPa at lower energy. The pair has no stress-free wall, but that does not prove that it cannot coexist.

Conversely, an allowed wall can be stressed if electrodes and neighboring grains block its tilt. One way to join the a–c pair without rotation is to strain both rectangles into the same square. This needs a logarithmic strain δ with

ae^(−δ) = ce^(δ), δ = ½ ln(a/c) = 1.85%.

The opposite strains on the two axes give a stress of magnitude 2μδ = 2.95 GPa. This uniform state is not in equilibrium: on the wall plane the two sides carry shear tractions of opposite sign, a jump of 4μδ = 5.9 GPa. A grain held only at its boundary therefore relaxes near the wall. The square state satisfies the clamping, so its energy is an upper bound, and 2.95 GPa sets the scale of the stress rather than its value at the wall. If the tilt is free instead, a surface normal to one of the two exchanged axes is kinked by ω and can develop relief of about 10 nm × tan 2.12° = 0.37 nm across a grain. The kink depends on the surface: it is zero for a surface normal to the third axis and arctan s ≈ 4.2° for the {110} surface perpendicular to the wall.

These inputs are meant to lie in the range of ferroelectric HfO₂ films about 10 nm thick, but they do not describe one measured sample. The polarization is a single-domain value; polycrystalline films often switch less. Halving P would halve the charged-wall field to 6.8 MV/cm, still above the assumed breakdown field. Free rotation is also an idealization in a capacitor, where electrodes and neighboring grains resist it: clamping the grain boundary produces nonuniform stresses on the scale of gigapascals, with an energy below that of the square state above. The stress is reduced near the middle of the wall, and several parallel walls lower the energy further. Elastic anisotropy would also change the estimate.

A field along the polar axis also disturbs the neutral 180° walls, which contain that axis. With a rough longitudinal piezoelectric coefficient of 5 pm/V and a field of 3 MV/cm, a linear estimate gives opposite domains strains of ±0.15%, a difference of 0.30%. This is only an indication of scale, because a field this strong can switch the domain that opposes it. Heating by 60 K, with an expansion difference of 5×10⁻⁶ K⁻¹ between the b and c edges, changes the misfit of the forbidden pair by about 0.03 percentage points, small beside its 0.795%. The tilts, shears and largest bound charges for all three exchanges are collected in the numerical output.

Values computed for the example and the checks

```
Lattice lengths a, b, c: 0.524, 0.501, 0.505 nm
Oriented states: 12; strain variants: 6
Strain pairs allowed: 9; forbidden: 6
All pairs of oriented states: 66
  same strain, opposite P: 6
  allowed, two neutral normals: 12
  allowed, one neutral normal: 24
  no stress-free wall: 24
Exchange a-b: lattice tilt 2.571 deg
  twinning shear 8.980 %
  turn of deformed normal 1.285 deg
  largest bound charge 0.00 uC/cm2
Exchange a-c: lattice tilt 2.116 deg
  twinning shear 7.388 %
  turn of deformed normal 1.058 deg
  largest bound charge 72.00 uC/cm2
Exchange b-c: lattice tilt 0.456 deg
  twinning shear 1.590 %
  turn of deformed normal 0.228 deg
  largest bound charge 70.43 uC/cm2
Cyclic pair (a,b,c) to (b,c,a):
  diagonal of D: -0.023575, 0.004024, 0.019551 nm2
  det D: -1.855e-06 nm6
  length ratios: 0.95611, 1.00798, 1.03762
  least misfit, formula plane: 0.795 %
  least misfit, scan: 0.795 %
  a best normal: 0.7394, 0.0000, 0.6733
  misfit if c = 0.504 nm: 0.597 %
  misfit if c = 0.506 nm: 0.993 %
Rough inputs: P 50 uC/cm2, permittivity 30
  shear modulus 80 GPa, Poisson 0.30
  grain 10 nm, breakdown 4 MV/cm
  piezo 5 pm/V, drive 3 MV/cm
  expansion gap 5e-06 1/K, heating 60 K
Charged a-c wall, field on one side at least 13.6 MV/cm
  ratio to breakdown field: 3.4
  screening density: 4.49e+14 electrons/cm2
Blocked a-c tilt: elastic strain 1.85 %
  stress 2.95 GPa
Free a-c tilt: relief 0.37 nm per grain
Forbidden wall, coherent stress: 0.91 GPa
  misfit displacement per grain: 0.080 nm
  dislocation spacing, Burgers length b: 63 nm
180-degree wall, piezo misfit: 0.30 %
Thermal change of misfit: 0.030 %
```
